# Can transverse phonons lift the phonon bottleneck in a small silicon dot?

**Question.** I model a silicon quantum dot as an isotropic harmonic trap holding one electron. The electron starts in a p state and can drop to the s ground state by emitting one acoustic phonon. Shrinking the dot widens the gap, and the phonon density of states grows with energy, so I expected faster relaxation. My numerical rate rises at first and then collapses. What is the closed formula, where is the maximum, and do the transverse branches help? I would like to compare confinement lengths of 20 nm and 6 nm.

---

**Answer.** For a scalar deformation potential $D$, the transverse branches do not couple at all, and the longitudinal rate is

$$
\Gamma=\frac{D^2q^5l^2}{12\pi\rho\hbar c^2}\,e^{-q^2l^2/2},\qquad q=\frac{\Delta E}{\hbar c}.
$$

With a uniaxial strain coupling, the transverse branches do contribute. Their rate has the same form, but their cutoff comes at a smaller gap, so they do not lift the bottleneck. The derivation below treats both couplings together.

## Premises and conventions

1. **Electron.** It has an isotropic mass $m$, belongs to a single valley with axis $z$, and moves in the potential $m\omega_0^2r^2/2$. The confinement length is $l=\sqrt{\hbar/(m\omega_0)}$.
2. **Lattice.** It is an isotropic elastic continuum of density $\rho$, the same inside and outside the dot. It has one longitudinal branch (L) and two transverse branches (T), with frequencies $\omega=c_bq$ and $c_T<c_L$. No phonons are present initially.
3. **Coupling.** It is linear in the strain $\varepsilon_{ij}=(\partial_iu_j+\partial_ju_i)/2$:
$$H_{\rm ep}=\Xi_d\,(\varepsilon_{xx}+\varepsilon_{yy}+\varepsilon_{zz})+\Xi_u\,\varepsilon_{zz}.$$
The scalar case is $\Xi_d=D$, $\Xi_u=0$.
4. **Rate.** The coupling is weak enough for Fermi's golden rule, and one-phonon emission is the process considered.

The initial state is $p_z$, whose lobes lie along the valley axis.

## Step 1: the two electron states

The normalized states are

$$
\psi_s=\frac{e^{-r^2/2l^2}}{\pi^{3/4}l^{3/2}},\qquad
\psi_p=\frac{\sqrt2\,z}{l}\,\psi_s .
$$

Their energies are $\tfrac32\hbar\omega_0$ and $\tfrac52\hbar\omega_0$. The gap is therefore tied to the size of the dot:

$$
\Delta E=\hbar\omega_0=\frac{\hbar^2}{ml^2}.
$$

## Step 2: the overlap with a plane wave

Emission of a phonon with wave vector $\mathbf q$ brings in the factor $e^{-i\mathbf q\cdot\mathbf r}$. The density $|\psi_s|^2$ is a normalized Gaussian, so

$$
\int|\psi_s|^2e^{-i\mathbf q\cdot\mathbf r}\,d^3r=e^{-q^2l^2/4}.
$$

A factor $z$ under the integral is produced by $i\,\partial/\partial q_z$. Hence

$$
M=\langle s|e^{-i\mathbf q\cdot\mathbf r}|p_z\rangle
=\frac{\sqrt2}{l}\,i\frac{\partial}{\partial q_z}e^{-q^2l^2/4}
=-\frac{i\,q_zl}{\sqrt2}\,e^{-q^2l^2/4}.
$$

With $\mu=\cos\theta=q_z/q$,

$$
|M|^2=\frac{q^2l^2\mu^2}{2}\,e^{-q^2l^2/2}.
$$

The power of $q$ comes from the opposite parity of the two states: a uniform perturbation cannot connect them. The Gaussian comes from the phonon oscillating across the electron density.

## Step 3: the coupling of each branch

In a periodic volume $V$, with real polarization vectors $\mathbf e$, the displacement is

$$
\mathbf u(\mathbf r)=\sum_{\mathbf q,b}\sqrt{\frac{\hbar}{2\rho V\omega}}\;\mathbf e\left(a\,e^{i\mathbf q\cdot\mathbf r}+a^\dagger e^{-i\mathbf q\cdot\mathbf r}\right).
$$

The operators and polarizations carry the labels $\mathbf q,b$, suppressed here. In the creation term, each derivative $\partial_i$ gives $-iq_i$. With $\mathbf n=\mathbf q/q$, the amplitude for emission is

$$
-iq\sqrt{\frac{\hbar}{2\rho V\omega}}\;G_b\,M,\qquad
G_b=\Xi_d\,\mathbf n\cdot\mathbf e+\Xi_u\,n_ze_z .
$$

Now insert the polarizations:

- **Longitudinal:** $\mathbf e=\mathbf n$, so $G_L=\Xi_d+\Xi_u\mu^2$.
- **Transverse, in the plane of $\mathbf n$ and $z$:** $\mathbf n\cdot\mathbf e=0$ and $e_z=-\sin\theta$, so $G_T=-\Xi_u\sin\theta\cos\theta$.
- **Transverse, perpendicular to that plane:** $\mathbf n\cdot\mathbf e=0$ and $e_z=0$, so the coupling vanishes.

Setting $\Xi_u=0$ removes both transverse couplings. A transverse wave has no volume strain, and a scalar deformation potential responds to volume strain.

## Step 4: the golden rule

Squaring the amplitude gives the factor $\hbar q^2/(2\rho V\omega)=\hbar q/(2\rho Vc_b)$. Thus

$$
\Gamma_b=\frac{2\pi}{\hbar}\sum_{\mathbf q}\frac{\hbar q}{2\rho Vc_b}\,G_b^2|M|^2\,\delta(\Delta E-\hbar c_bq).
$$

For a large volume, replace the sum by $V\int d^3q/(2\pi)^3$. The volume cancels. The delta function becomes

$$
\delta(\Delta E-\hbar c_bq)=\frac{1}{\hbar c_b}\,\delta(q-q_b),\qquad q_b=\frac{\Delta E}{\hbar c_b}.
$$

The radial integral then sets $q=q_b$, and

$$
\Gamma_b=\frac{2\pi}{\hbar}\cdot\frac{\hbar q_b}{2\rho c_b}\cdot\frac{q_b^2}{(2\pi)^3\hbar c_b}\cdot\frac{q_b^2l^2}{2}\,e^{-q_b^2l^2/2}\int G_b^2\mu^2\,d\Omega .
$$

Collecting the constants gives

$$
\Gamma_b=\frac{q_b^5l^2e^{-q_b^2l^2/2}}{16\pi^2\rho\hbar c_b^2}\int G_b^2\mu^2\,d\Omega .
$$

For $G_L=D$ the angular integral is $4\pi D^2/3$, which yields the prefactor $1/(12\pi)$ of the scalar result.

The five powers of $q$ can now be identified. Two come from the phonon density of states, one from the squared strain coupling of a mode, and two from the squared overlap.

## Step 5: effective potentials for the two branches

Define an effective deformation potential by

$$
D_b^2=\frac{3}{4\pi}\int G_b^2\mu^2\,d\Omega=\frac32\int_{-1}^{1}G_b^2\mu^2\,d\mu .
$$

Every coupled branch then obeys the same formula:

$$
\boxed{\;\Gamma_b=\frac{D_b^2q_b^5l^2}{12\pi\rho\hbar c_b^2}\,e^{-q_b^2l^2/2}\;}
$$

The longitudinal integral is

$$
D_L^2=\frac32\int_{-1}^{1}(\Xi_d+\Xi_u\mu^2)^2\mu^2\,d\mu
=\Xi_d^2+\frac65\,\Xi_d\Xi_u+\frac37\,\Xi_u^2 .
$$

The transverse integral, using $\sin^2\theta=1-\mu^2$, is

$$
D_T^2=\frac32\,\Xi_u^2\int_{-1}^{1}\mu^4(1-\mu^2)\,d\mu=\frac{6}{35}\,\Xi_u^2 .
$$

These two values belong to the $p_z$ initial state. The total rate is $\Gamma=\Gamma_L+\Gamma_T$, because the branches lead to different final phonon states.

## Step 6: where the maximum lies

Let $x_b=q_bl$. There are two different questions here, and they have different answers.

**Fixed $l$, variable gap.** In the parabolic dot this means varying $m$ while holding the wave functions fixed. Then

$$
\Gamma_b\propto x_b^5e^{-x_b^2/2},\qquad
\frac{d\ln\Gamma_b}{dx_b}=\frac5{x_b}-x_b .
$$

The derivative changes from positive to negative at $x_b=\sqrt5$, so this is the maximum.

**Fixed $m$, variable size.** This is your numerical experiment. The gap from Step 1 gives

$$
x_b=\frac{\Delta E\,l}{\hbar c_b}=\frac{\hbar}{mc_bl}.
$$

Substituting $q_b=x_b/l$ and $l=\hbar/(mc_bx_b)$ into the boxed formula,

$$
\Gamma_b=\frac{D_b^2m^3c_b}{12\pi\rho\hbar^4}\,x_b^8e^{-x_b^2/2}.
$$

Now $d\ln\Gamma_b/dx_b=8/x_b-x_b$, and the maximum moves to $x_b=\sqrt8$. The corresponding length is

$$
l_b^*=\frac{\hbar}{\sqrt8\,mc_b}.
$$

Above $l_b^*$, the branch rate $\Gamma_b$ rises as the dot shrinks towards $l_b^*$; below $l_b^*$, it falls as the dot shrinks further. Once $l$ is below $l_b^*$ for every coupled branch, the total rate falls as well, which is the collapse you found.

## Step 7: the collapse in terms of wavelength

The phonon wavelength is $\lambda_b=2\pi/q_b=2\pi l/x_b$. The density $|\psi_s|^2$ falls to $1/e$ of its central value at $r=l$, so take $2l$ as the diameter of the dot. At fixed $l$, the rate relative to its maximum is

$$
\frac{\Gamma_b}{\Gamma_b^{\max}}=\left(\frac{x_b}{\sqrt5}\right)^5e^{(5-x_b^2)/2}.
$$

For $\lambda_b=2l$, or $x_b=\pi$, this ratio is 0.480. For $\lambda_b=l$, or $x_b=2\pi$, it is 5.71 × 10⁻⁶. The fall is thus already under way when the wavelength equals the diameter, and it becomes drastic when the wavelength has shrunk to $l$.

Do the transverse phonons help there? At the same energy, $q_b\propto1/c_b$, so

$$
\frac{\Gamma_T}{\Gamma_L}=\frac{D_T^2}{D_L^2}\left(\frac{c_L}{c_T}\right)^7
\exp\!\left[-\frac{\hbar^2}{2m^2l^2}\left(\frac1{c_T^2}-\frac1{c_L^2}\right)\right].
$$

The seventh power favours the slower branch. The exponential suppresses it, and for $c_T<c_L$ it drives the ratio to zero as $l\to0$ at fixed $m$. The transverse channel closes first.

## Step 8: isotropic sound speeds from cubic stiffnesses

The illustration needs two isotropic moduli, $C_b=\rho c_b^2$. A cubic crystal has the Christoffel matrix

$$
K_{ii}=C_{11}n_i^2+C_{44}(1-n_i^2),\qquad K_{ij}=(C_{12}+C_{44})n_in_j\quad(i\ne j).
$$

I define the isotropic model by averaging over the direction $\mathbf n$. Its longitudinal modulus is the average of

$$
\mathbf n^{\mathsf T}K\mathbf n=C_{11}\sum_in_i^4+2(C_{12}+2C_{44})\sum_{i<j}n_i^2n_j^2 .
$$

The averages of the two sums are $3/5$ and $1/5$, so

$$
C_L=\frac{3C_{11}+2C_{12}+4C_{44}}5 .
$$

The trace of $K$ is $C_{11}+2C_{44}$ for every direction. In the isotropic model it must equal $C_L+2C_T$, which gives

$$
C_T=\frac{C_{11}-C_{12}+3C_{44}}5 .
$$

## Numerical illustration: two silicon model dots

The compiled stiffnesses of silicon are $C_{11}=$ 165.64 GPa, $C_{12}=$ 63.94 GPa and $C_{44}=$ 79.51 GPa (Oses 2018). The remaining parameters are assumed for the model: density 2.3 g/cm³, isotropic mass 0.3 electron masses, $\Xi_d=$ 1 eV and $\Xi_u=$ 9 eV.

These inputs give $c_L=$ 9050 m/s and $c_T=$ 5440 m/s. The effective potentials are $D_L=$ 6.82 eV and $D_T=$ 3.73 eV. At fixed mass, the longitudinal rate peaks at $l_L^*=$ 15.1 nm and the transverse rate at $l_T^*=$ 25.1 nm.

| Quantity | $l=$ 20 nm | $l=$ 6 nm |
|---|---:|---:|
| Gap $\Delta E$ (meV) | 0.635 | 7.06 |
| $q_Ll$ | 2.13 | 7.10 |
| $q_Tl$ | 3.55 | 11.8 |
| Longitudinal wavelength (nm) | 59.0 | 5.31 |
| $\Gamma_L$ (s⁻¹) | 9.03 × 10⁸ | 1480 |
| $\Gamma_T$ (s⁻¹) | 1.71 × 10⁸ | 6.15 × 10⁻¹⁶ |
| Lifetime $1/(\Gamma_L+\Gamma_T)$ (s) | 9.31 × 10⁻¹⁰ | 6.77 × 10⁻⁴ |

In the larger dot, the longitudinal wavelength exceeds the diameter $2l$, and transverse emission supplies 15.9 percent of the total rate. In the smaller dot, the longitudinal wavelength is shorter than $l$ itself. Its gap is 11.1 times larger, yet its lifetime is 7.28 × 10⁵ times longer. The transverse share has dropped as well, so in this model the transverse branches speed up relaxation in the larger dot and leave the bottleneck of the smaller one in place.